# The nucleation barrier of a fixed-shape coherent strained island: a numerical check

```python
"""Nucleation barrier of a fixed-shape coherent strained island.
Result under test: E(V) = a V^(2/3) - b V, with a, b > 0, has its maximum
4 a^3/(27 b^2) at V = 8 a^3/(27 b^3).
For a shallow cone of slope s on an isotropic half-space:
  a = pi (3/(pi s))^(2/3) (gamma_facet sqrt(1+s^2) - gamma_film)
  b = (4/pi)(Catalan - 1/2)(1-nu) sigma^2 s / mu
V: island volume; mu: shear modulus; nu: Poisson ratio; sigma: film stress.
Units: eV and angstrom (A). The flat film at equal misfit is the energy zero.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import j1

CATALAN = float(sp.Catalan.evalf())


def barrier_formula(a, b):
    return 4 * a**3 / (27 * b**2)


def surface_excess(slope, gamma_facet, gamma_film):
    """Surface cost per unit base area."""
    return gamma_facet * np.sqrt(1 + slope**2) - gamma_film


def surface_coefficient(slope, excess):
    return np.pi * (3 / (np.pi * slope))**(2 / 3) * excess


def film_stress(mu, nu, misfit):
    return 2 * mu * (1 + nu) / (1 - nu) * misfit


def elastic_coefficient(slope, mu, nu, stress):
    return 4 / np.pi * (CATALAN - 0.5) * (1 - nu) * stress**2 * slope / mu


# ---- Test: barrier, curvature and zero crossing by numerical search ----
for a_try, b_try in [(1.0, 1.0), (0.3, 0.7), (2.0, 0.5)]:
    def energy(v):
        return a_try * v**(2 / 3) - b_try * v
    v_zero = brentq(energy, 1e-3 * (a_try / b_try)**3,
                    50 * (a_try / b_try)**3)
    found = minimize_scalar(lambda v: -energy(v), bounds=(0, v_zero),
                            method="bounded", options={"xatol": 1e-9})
    v_top = 8 * a_try**3 / (27 * b_try**3)
    assert abs(-found.fun / barrier_formula(a_try, b_try) - 1) < 1e-8
    assert abs(found.x / v_top - 1) < 1e-4
    assert abs(v_zero / v_top - 27 / 8) < 1e-6
    d = 1e-3 * v_top
    curvature = (energy(v_top + d) - 2 * energy(v_top)
                 + energy(v_top - d)) / d**2
    assert abs(curvature / (-9 * b_try**4 / (8 * a_try**3)) - 1) < 1e-4

# ---- Test: half-space response to a sinusoidal tangential load ----
x, z = sp.symbols("x z", real=True)
q, m, n, f = sp.symbols("q m n f", positive=True)
A, B, C, D = sp.symbols("A B C D")
ux = (A + B * q * z) * sp.exp(q * z) * sp.cos(q * x)
uz = (C + D * q * z) * sp.exp(q * z) * sp.sin(q * x)
div = sp.diff(ux, x) + sp.diff(uz, z)
bulk_x = ((1 - 2 * n) * (sp.diff(ux, x, 2) + sp.diff(ux, z, 2))
          + sp.diff(div, x)) / (sp.exp(q * z) * sp.cos(q * x))
bulk_z = ((1 - 2 * n) * (sp.diff(uz, x, 2) + sp.diff(uz, z, 2))
          + sp.diff(div, z)) / (sp.exp(q * z) * sp.sin(q * x))
shear = m * (sp.diff(ux, z) + sp.diff(uz, x)).subs(z, 0) / sp.cos(q * x)
normal = ((1 - n) * sp.diff(uz, z)
          + n * sp.diff(ux, x)).subs(z, 0) / sp.sin(q * x)
conditions = []
for expression in (bulk_x, bulk_z):
    polynomial = sp.expand(sp.simplify(expression))
    conditions += [polynomial.coeff(z, 0), polynomial.coeff(z, 1)]
conditions += [sp.simplify(shear) - f, sp.simplify(normal)]
solution = sp.solve(conditions, [A, B, C, D], dict=True)[0]
assert sp.simplify(solution[A] - (1 - n) * f / (m * q)) == 0


# ---- Finite elements: true sloping surface, axial symmetry ----
def finite_element_release(slope, radius, nu):
    """Released energy per island volume for mu = 1 and film stress = 1."""
    size = 12.0

    def graded(count):
        return np.sinh(5 * np.linspace(0, 1, count + 1)) / np.sinh(5)

    r = np.concatenate([np.linspace(0, radius, 51),
                        radius + (size - radius) * graded(60)[1:]])
    depth = -size * graded(70)[::-1]
    rr, zz = np.meshgrid(r, depth, indexing="ij")
    height = slope * np.clip(radius - r, 0, None)
    zz = zz + height[:, None] * np.exp(zz)
    ids = np.arange(rr.size).reshape(rr.shape)
    quads = np.stack([ids[:-1, :-1], ids[1:, :-1],
                      ids[1:, 1:], ids[:-1, 1:]], -1).reshape(-1, 4)
    re, ze = rr.ravel()[quads], zz.ravel()[quads]
    stiffness = np.zeros((4, 4))
    stiffness[:3, :3] = 2 * nu / (1 - 2 * nu)
    stiffness += np.diag([2.0, 2.0, 2.0, 1.0])
    k_el = np.zeros((len(quads), 8, 8))
    f_el = np.zeros((len(quads), 8))
    sx, sy = np.array([-1, 1, 1, -1]), np.array([-1, -1, 1, 1])
    for px in (-3**-0.5, 3**-0.5):
        for py in (-3**-0.5, 3**-0.5):
            shape = (1 + sx * px) * (1 + sy * py) / 4
            d1, d2 = sx * (1 + sy * py) / 4, sy * (1 + sx * px) / 4
            r1, r2, z1, z2 = re @ d1, re @ d2, ze @ d1, ze @ d2
            jac = r1 * z2 - r2 * z1
            dr = (np.outer(z2, d1) - np.outer(z1, d2)) / jac[:, None]
            dz = (np.outer(r1, d2) - np.outer(r2, d1)) / jac[:, None]
            rad = re @ shape
            strain = np.zeros((len(quads), 4, 8))
            strain[:, 0, 0::2] = dr
            strain[:, 1, 0::2] = shape / rad[:, None]
            strain[:, 2, 1::2] = dz
            strain[:, 3, 0::2] = dz
            strain[:, 3, 1::2] = dr
            weight = 2 * np.pi * rad * jac
            k_el += (np.swapaxes(strain, 1, 2) @ (stiffness @ strain)
                     * weight[:, None, None])
            f_el -= weight[:, None] * (strain[:, 0] + strain[:, 1])
    dof = np.stack([2 * quads, 2 * quads + 1], -1).reshape(-1, 8)
    total = 2 * rr.size
    rows, cols = np.repeat(dof, 8, axis=1), np.tile(dof, (1, 8))
    matrix = coo_matrix((k_el.ravel(), (rows.ravel(), cols.ravel())),
                        shape=(total, total)).tocsc()
    load = np.bincount(dof.ravel(), f_el.ravel(), minlength=total)
    clamped = np.concatenate([ids[-1, :], ids[:, 0]])
    fixed = np.concatenate([2 * clamped, 2 * clamped + 1, 2 * ids[0, :]])
    free = np.setdiff1d(np.arange(total), fixed)
    u = spsolve(matrix[free][:, free], load[free])
    return 0.5 * load[free] @ u / (np.pi * slope * radius**3 / 3)


# ---- Model parameters: rough regime of germanium on silicon ----
mu, nu, misfit, slope = 0.35, 0.25, 0.04, 0.2
gamma = 0.065           # flat film and facet, eV/A^2
atom_volume = 22.0      # A^3
layer_height = 1.4      # A
temperature = 850.0     # K
burgers = 4.0           # A
edge_energy = 0.01      # eV/A, rough scale of a step energy
supersaturation = 0.005  # eV per atom
stress = film_stress(mu, nu, misfit)
excess = surface_excess(slope, gamma, gamma)
a = surface_coefficient(slope, excess)
b = elastic_coefficient(slope, mu, nu, stress)
barrier = barrier_formula(a, b)
volume = 8 * a**3 / (27 * b**3)
radius = (3 * volume / (np.pi * slope))**(1 / 3)

# ---- Tests: load argument, small-slope limit, volume scaling ----
fem = {s: finite_element_release(s, 1.0, nu) for s in (0.02, 0.04, slope)}
ratio = {s: fem[s] / elastic_coefficient(s, 1.0, nu, 1.0) for s in fem}
limit = 2 * ratio[0.02] - ratio[0.04]
# two per cent covers the mesh, the finite box and the extrapolation
assert abs(limit - 1) < 0.02
larger = finite_element_release(slope, 1.5, nu)
assert abs(larger / fem[slope] - 1) < 0.01
stored = stress * misfit
b_fem = b * ratio[slope]
assert 0 < b_fem < stored

# ---- Test: cone energy from its definition, maximized over radius ----
nodes, weights = np.polynomial.legendre.leggauss(300)
q_nodes, q_weights = np.polynomial.legendre.leggauss(800)
q_grid, q_weights = 4 * (q_nodes + 1), 4 * q_weights   # 0 to 8 per A


def cone_energy(base, s):
    """Surface quadrature minus the wave-vector integral of the release."""
    rad, w = base * (nodes + 1) / 2, base * weights / 2
    area = np.sum(w * 2 * np.pi * rad * np.sqrt(1 + s**2))
    flat = np.sum(w * 2 * np.pi * rad)
    gradient = 2 * np.pi * s * (j1(np.outer(q_grid, rad)) @ (w * rad))
    integral = np.sum(q_weights * gradient**2) / (2 * np.pi)
    return (gamma * (area - flat)
            - (1 - nu) * stress**2 / (2 * mu) * integral)


def cone_top(s):
    best = minimize_scalar(lambda base: -cone_energy(base, s),
                           bounds=(8, 60), method="bounded",
                           options={"xatol": 1e-5})
    return best.x, -best.fun


slopes = (slope, 0.1, 0.05)
tops = {s: cone_top(s) for s in slopes}
for s in slopes:
    a_s = surface_coefficient(s, surface_excess(s, gamma, gamma))
    b_s = elastic_coefficient(s, mu, nu, stress)
    # the cut at large wave vector leaves an error below one in a thousand
    assert abs(tops[s][1] / barrier_formula(a_s, b_s) - 1) < 1e-3
assert abs(tops[slope][0] / radius - 1) < 1e-3
assert abs(tops[0.05][1] / tops[0.1][1] - 0.25) < 0.005
assert abs(tops[0.05][0] / tops[0.1][0] - 1) < 0.01


# ---- Sizes of the neglected effects ----
def changed_barrier(gamma_facet=gamma, strain=misfit, modulus=mu,
                    line=0.0, drive=0.0):
    cost = surface_excess(slope, gamma_facet, gamma)
    gain = elastic_coefficient(slope, modulus, nu,
                               film_stress(modulus, nu, strain)) + drive

    def negative(base):
        return -(np.pi * cost * base**2 + 2 * np.pi * line * base
                 - gain * np.pi * slope * base**3 / 3)
    return -minimize_scalar(negative, bounds=(0.1, 500),
                            method="bounded").fun


assert abs(changed_barrier() / barrier - 1) < 1e-6
thermal = constants.k * temperature / constants.e
hartree = constants.physical_constants["Hartree energy in eV"][0]


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Shear modulus", mu, "eV/A^3")
show("Poisson ratio", nu, "")
show("Misfit strain", misfit, "")
show("Island slope", slope, "")
show("Surface energy, film and facet", gamma, "eV/A^2")
show("Film stress magnitude", stress, "eV/A^3")
show("Catalan constant", CATALAN, "", 6)
show("Surface excess per base area", excess, "eV/A^2")
show("Coefficient a", a, "eV/A^2")
show("Coefficient b", b, "eV/A^3")
show("Critical volume", volume, "A^3")
show("Critical volume, converted", volume / 1000, "nm^3")
show("Critical base radius", radius, "A")
show("Critical base radius, converted", radius / 10, "nm")
show("Critical height", slope * radius, "A")
show("Barrier, formula", barrier, "eV")
show("Barrier, converted", barrier / hartree, "hartree")
show("Barrier, direct maximization", tops[slope][1], "eV")
show("Volume where energy returns to zero", (a / b)**3, "A^3")
for s in slopes[1:]:
    show(f"Barrier at slope {s}, equal surface energy", tops[s][1], "eV")
    show(f"Critical radius at slope {s}", tops[s][0], "A")
show("Finite-element/formula release, slope to 0", limit, "")
show("Finite-element/formula release, slope 0.2", ratio[slope], "")
show("Release per volume, radius 1.5 over 1", larger / fem[slope], "", 5)
show("Stored misfit energy density", stored, "eV/A^3")
show("Fraction released, formula", b / stored, "", 3)
show("Barrier with finite-slope release", barrier_formula(a, b_fem), "eV")
show("Assumed edge energy", edge_energy, "eV/A")
show("Barrier with edge energy", changed_barrier(line=edge_energy), "eV")
show("Edge energy for a 10% first-order shift",
     0.1 * barrier / (2 * np.pi * radius), "eV/A", 3)
show("Barrier, facet energy 1% higher",
     changed_barrier(gamma_facet=1.01 * gamma), "eV")
show("Barrier, facet energy 1% lower",
     changed_barrier(gamma_facet=0.99 * gamma), "eV")
show("Assumed supersaturation", supersaturation, "eV per atom")
show("Elastic gain b times atomic volume", b * atom_volume, "eV per atom")
show("Barrier with supersaturation",
     changed_barrier(drive=supersaturation / atom_volume), "eV")
show("Barrier, misfit 25% lower in film and island alike",
     changed_barrier(strain=0.75 * misfit), "eV")
show("Barrier, shear modulus 20% lower",
     changed_barrier(modulus=0.8 * mu), "eV")
show("Assumed atomic volume", atom_volume, "A^3")
show("Atoms in critical island", volume / atom_volume, "", 3)
show("Assumed layer height", layer_height, "A")
show("Critical height in layers", slope * radius / layer_height, "", 3)
show("Growth temperature", temperature, "K")
show("Thermal energy", thermal, "eV")
show("Barrier over thermal energy", barrier / thermal, "", 3)
show("Assumed Burgers length", burgers, "A")
show("Misfit dislocation spacing, pure edge type", burgers / misfit, "A")
show("Critical base diameter", 2 * radius, "A")
print("all assertions hold")
```

Output:

```
Shear modulus: 0.35 eV/A^3
Poisson ratio: 0.25
Misfit strain: 0.04
Island slope: 0.2
Surface energy, film and facet: 0.065 eV/A^2
Film stress magnitude: 0.04667 eV/A^3
Catalan constant: 0.915966
Surface excess per base area: 0.001287 eV/A^2
Coefficient a: 0.01147 eV/A^2
Coefficient b: 0.0004943 eV/A^3
Critical volume: 3699 A^3
Critical volume, converted: 3.699 nm^3
Critical base radius: 26.04 A
Critical base radius, converted: 2.604 nm
Critical height: 5.208 A
Barrier, formula: 0.9141 eV
Barrier, converted: 0.03359 hartree
Barrier, direct maximization: 0.9142 eV
Volume where energy returns to zero: 1.248e+04 A^3
Barrier at slope 0.1, equal surface energy: 0.2336 eV
Critical radius at slope 0.1: 26.23 A
Barrier at slope 0.05, equal surface energy: 0.05874 eV
Critical radius at slope 0.05: 26.28 A
Finite-element/formula release, slope to 0: 0.9994
Finite-element/formula release, slope 0.2: 0.9141
Release per volume, radius 1.5 over 1: 0.9999
Stored misfit energy density: 0.001867 eV/A^3
Fraction released, formula: 0.265
Barrier with finite-slope release: 1.094 eV
Assumed edge energy: 0.01 eV/A
Barrier with edge energy: 2.76 eV
Edge energy for a 10% first-order shift: 0.000559 eV/A
Barrier, facet energy 1% higher: 3.178 eV
Barrier, facet energy 1% lower: 0.1043 eV
Assumed supersaturation: 0.005 eV per atom
Elastic gain b times atomic volume: 0.01087 eV per atom
Barrier with supersaturation: 0.429 eV
Barrier, misfit 25% lower in film and island alike: 2.889 eV
Barrier, shear modulus 20% lower: 1.428 eV
Assumed atomic volume: 22 A^3
Atoms in critical island: 168
Assumed layer height: 1.4 A
Critical height in layers: 3.72
Growth temperature: 850 K
Thermal energy: 0.07325 eV
Barrier over thermal energy: 12.5
Assumed Burgers length: 4 A
Misfit dislocation spacing, pure edge type: 100 A
Critical base diameter: 52.08 A
all assertions hold
```
